# How adjacent bands join at complex wave number in one dimension: test program

```python
"""Branch points joining the bands of a one-dimensional crystal.

Result under test: with cos(k a) = mu(E), neighbouring bands join inside an
open gap at the energy E_b where mu'(E_b) = 0, at k_b = n pi/a + i kappa_b,
cosh(kappa_b a) = |mu(E_b)|, and near that point
    E = E_b +- C sqrt(i (k - k_b)),  C^2 = 2 a sinh(kappa_b a) / |mu''(E_b)|.

Symbols: a = period, k = Bloch wave number, E = energy, n = gap number,
mu = half the trace of the one-cell transfer matrix,
V(x) = 2 V1 cos(2 pi x/a) + 2 V2 sin(4 pi x/a).
Atomic units inside; eV and angstrom in the output.
mu comes from integrating the wave equation across a cell; the energies it
is tested against come from plane-wave matrices at real or complex k.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10

a = 4.0 / BOHR
V1 = 1.0 / HARTREE
V2 = 0.5 / HARTREE
g = np.pi / a


def half_trace(energy, v1=V1, v2=V2, steps=600):
    """mu(E) by fourth-order Nystrom integration; E may be a complex array."""
    energy = np.asarray(energy, dtype=complex)
    h = a / steps
    x = np.arange(2 * steps + 1) * h / 2
    v = 2 * v1 * np.cos(2 * g * x) + 2 * v2 * np.sin(4 * g * x)
    y = np.array([np.ones_like(energy), np.zeros_like(energy)])
    d = np.array([np.zeros_like(energy), np.ones_like(energy)])
    for i in range(steps):
        k1 = 2 * (v[2 * i] - energy) * y
        k2 = 2 * (v[2 * i + 1] - energy) * (y + h / 2 * d + h**2 / 8 * k1)
        k3 = 2 * (v[2 * i + 2] - energy) * (y + h * d + h**2 / 2 * k2)
        y = y + h * d + h**2 / 6 * (k1 + 2 * k2)
        d = d + h / 6 * (k1 + 4 * k2 + k3)
    return (y[0] + d[1]) / 2


def mu_derivatives(energy, v1=V1, v2=V2):
    """mu, mu', mu'' from Cauchy's integral on a small circle."""
    r = 0.02
    phase = np.exp(2j * np.pi * np.arange(16) / 16)
    values = half_trace(energy + r * phase, v1, v2)
    return (np.mean(values), np.mean(values / phase) / r,
            2 * np.mean(values / phase**2) / r**2)


def bloch_matrix(k, v1=V1, v2=V2, cut=12):
    """Plane-wave Hamiltonian, analytic in k."""
    m = np.arange(-cut, cut + 1)
    size = len(m)
    h = np.diag((k + 2 * g * m)**2 / 2).astype(complex)
    h += v1 * (np.eye(size, k=1) + np.eye(size, k=-1))
    h += -1j * v2 * np.eye(size, k=-2) + 1j * v2 * np.eye(size, k=2)
    return h


def real_k_levels(k, v1=V1, v2=V2, cut=12):
    return np.linalg.eigvalsh(bloch_matrix(k, v1, v2, cut))


def nearest_levels(k, energy, count, v1=V1, v2=V2):
    levels = np.linalg.eigvals(bloch_matrix(k, v1, v2))
    return levels[np.argsort(abs(levels - energy))[:count]]


def branch_point(n, v1=V1, v2=V2):
    """E_b, mu_b, mu''_b, kappa_b, C for gap n."""
    mu_zeros = real_k_levels(g / 2, v1, v2)
    e_b = brentq(lambda e: mu_derivatives(e, v1, v2)[1].real,
                 mu_zeros[n - 1], mu_zeros[n], xtol=1e-13)
    mu_b, _, curvature = [z.real for z in mu_derivatives(e_b, v1, v2)]
    kappa_b = np.arccosh(abs(mu_b)) / a
    c = np.sqrt(2 * a * np.sinh(kappa_b * a) / abs(curvature))
    return e_b, mu_b, curvature, kappa_b, c


def exchanged(center, radius, turns, energy, v1=V1, v2=V2):
    """Follow one level round a circle in k; True if it ends on its partner."""
    pair = nearest_levels(center + radius, energy, 2, v1, v2)
    current = pair[0]
    for angle in np.linspace(0, 2 * np.pi * turns, 200 * turns + 1)[1:]:
        k = center + radius * np.exp(1j * angle)
        current = nearest_levels(k, current, 1, v1, v2)[0]
    return bool(abs(current - pair[1]) < abs(current - pair[0]))


# The dispersion relation holds at real and at complex k.
worst_dispersion = 0.0
for k in (0.3 * g, 0.8 * g, g + 0.05j, 0.6 * g + 0.1j):
    levels = np.linalg.eigvals(bloch_matrix(k))
    levels = levels[np.argsort(levels.real)[:3]]
    error = np.max(abs(half_trace(levels) - np.cos(k * a)))
    worst_dispersion = max(worst_dispersion, error)
assert worst_dispersion < 1e-6

# The logarithmic derivative of mu is the sum over its zeros. The slowly
# converging tail is taken from the free particle, whose mu is cos(q a).
cut = 30
zeros = real_k_levels(g / 2, cut=cut)
free_zeros = (g / 2 + 2 * g * np.arange(-cut, cut + 1))**2 / 2
worst_sum = 0.0
for energy in (0.05 + 0.03j, 0.2 + 0.05j, 0.4 - 0.1j):
    q = np.sqrt(2 * energy)
    pole_sum = (np.sum(1 / (energy - zeros)) - np.sum(1 / (energy - free_zeros))
                - a / q * np.tan(q * a))
    mu, slope, _ = mu_derivatives(energy)
    worst_sum = max(worst_sum, abs(slope / mu - pole_sum) / abs(pole_sum))
assert worst_sum < 1e-5

# One turning point of mu in each gap, none below the lowest band.
points = {n: branch_point(n) for n in (1, 2)}
grid = np.linspace(-0.1, zeros[2], 2000)
rise = np.diff(half_trace(grid).real)
turning = grid[1:-1][rise[1:] * rise[:-1] < 0]
assert len(turning) == 2
assert np.allclose(turning, [points[1][0], points[2][0]],
                   atol=2 * (grid[1] - grid[0]))

# The winding number of mu' counts its zeros in a disk of the complex plane:
# it must equal the number found on the real axis.
middle, radius = (grid[0] + grid[-1]) / 2, (grid[-1] - grid[0]) / 2
circle = middle + radius * np.exp(2j * np.pi * np.arange(801) / 800)
step = 1e-3
slopes = (half_trace(circle + step) - half_trace(circle - step)) / (2 * step)
winding = np.sum(np.angle(slopes[1:] / slopes[:-1])) / (2 * np.pi)
assert abs(winding - len(turning)) < 1e-3

edges = {}
law_errors = {}
swaps = {}
for n in (1, 2):
    e_b, mu_b, curvature, kappa_b, c = points[n]
    edges[n] = real_k_levels(g if n == 1 else 0.0)[n - 1:n + 1]
    assert edges[n][0] < e_b < edges[n][1]
    assert (-1)**n * mu_b > 1 and mu_b * curvature < 0
    k_b = n * g + 1j * kappa_b

    # Square-root law in a general complex direction; the relative error of
    # the squared half-splitting must vanish in proportion to the distance.
    errors = []
    for fraction in (1e-2, 1e-3):
        shift = fraction * kappa_b * np.exp(0.7j)
        pair = nearest_levels(k_b + shift, e_b, 2)
        half_split = (pair[0] - pair[1]) / 2
        errors.append(abs(half_split**2 / (1j * c**2 * shift) - 1))
    assert errors[0] < 0.05 and errors[1] < 0.2 * errors[0]
    law_errors[n] = errors

    # Circuits: once and twice round k_b, then round n pi/a
    # with no join of these two bands inside,
    # then round both k_b and its complex conjugate.
    swaps[n] = [exchanged(k_b, 0.3 * kappa_b, 1, e_b),
                exchanged(k_b, 0.3 * kappa_b, 2, e_b),
                exchanged(n * g, 0.5 * kappa_b, 1, e_b),
                exchanged(n * g, 1.5 * kappa_b, 1, e_b)]
    assert swaps[n] == [True, False, False, False]

    # At an open band edge the energy is quadratic, hence analytic, in k.
    for edge in edges[n]:
        shift = 0.02 * kappa_b * np.exp(0.5j)
        change = nearest_levels(n * g + shift, edge, 1)[0] - edge
        slope = mu_derivatives(edge)[1].real
        predicted = -(-1)**n * a**2 * shift**2 / (2 * slope)
        assert abs(change / predicted - 1) < 2e-3

# Closed gap: with V1 = 0 the true period is a/2 and the first gap vanishes.
double = real_k_levels(g, 0.0, V2)[:2]
closed_mu, closed_slope, _ = mu_derivatives(double[0], 0.0, V2)
assert abs(double[1] - double[0]) < 1e-10
assert abs(closed_mu + 1) < 1e-6 and abs(closed_slope) < 1e-4
closed_swap = exchanged(g, 0.5 * points[1][3], 1, double[0], 0.0, V2)
assert not closed_swap

# Energies on the line k = pi/a + i kappa, before and after the join.
e_b, mu_b, curvature, kappa_b, c = points[1]
before = {}
for fraction in (0.5, 0.9, 0.99):
    pair = nearest_levels(g + 1j * fraction * kappa_b, e_b, 2)
    assert np.max(abs(pair.imag)) < 1e-9
    before[fraction] = np.sort(pair.real)
    assert edges[1][0] < before[fraction][0] < e_b < before[fraction][1] < edges[1][1]
after = nearest_levels(g + 1.1j * kappa_b, e_b, 2)
assert abs(after[0] - after[1].conjugate()) < 1e-9
assert abs(after[0].imag) > 1e-3

# Weak-potential estimates improve when the whole potential is halved.
deviations = []
for scale in (1.0, 0.5):
    point = branch_point(1, scale * V1, scale * V2)
    deviations.append((scale * V1 / g / point[3] - 1,
                       np.sqrt(2 * g * scale * V1) / point[4] - 1))
assert max(map(abs, deviations[0])) < 0.05
assert max(map(abs, deviations[1])) < 0.5 * max(map(abs, deviations[0]))

C_UNIT = HARTREE * np.sqrt(BOHR)
print(f"period a = {a * BOHR:.3f} angstrom")
print(f"V1 = {V1 * HARTREE:.3f} eV, V2 = {V2 * HARTREE:.3f} eV")
print(f"pi/a = {g / BOHR:.5f} 1/angstrom")
print(f"largest |mu(E) - cos(ka)| = {worst_dispersion:.1e}")
print(f"largest relative error of sum over zeros = {worst_sum:.1e}")
print("zeros of mu, bands 1-3 (eV): "
      + ", ".join(f"{z * HARTREE:.4f}" for z in zeros[:3]))
print(f"zeros of mu' on the real interval = {len(turning)}")
print(f"disk centre {middle * HARTREE:.3f} eV, radius {radius * HARTREE:.3f} eV")
print(f"zeros of mu' in that complex disk = {winding:.4f}")
for n in (1, 2):
    energy, mu, second, kappa, coefficient = points[n]
    low, high = edges[n]
    print(f"gap {n}: edges {low * HARTREE:.4f} and {high * HARTREE:.4f} eV")
    print(f"  width = {(high - low) * HARTREE:.4f} eV")
    print(f"  midpoint = {(high + low) / 2 * HARTREE:.4f} eV")
    print(f"  E_b = {energy * HARTREE:.4f} eV = {energy:.6f} hartree")
    print(f"  mu(E_b) = {mu:.5f}")
    print(f"  mu''(E_b) = {second / HARTREE**2:.5f} 1/eV^2")
    print(f"  kappa_b = {kappa / BOHR:.5f} 1/angstrom = {kappa:.6f} 1/bohr")
    print(f"  decay length 1/kappa_b = {BOHR / kappa:.3f} angstrom")
    print(f"  amplitude factor per cell = {np.exp(-kappa * a):.4f}")
    print(f"  C = {coefficient * C_UNIT:.4f} eV angstrom^(1/2)")
    print(f"  law error at 0.01, 0.001 kappa_b = "
          f"{law_errors[n][0]:.1e}, {law_errors[n][1]:.1e}")
    print(f"  exchange, 1 turn round k_b: {swaps[n][0]}; 2 turns: {swaps[n][1]}")
    print(f"  exchange, round edge: {swaps[n][2]}; round both: {swaps[n][3]}")
print("gap 1, k = pi/a + i kappa: energies and square-root law")
for fraction, pair in before.items():
    spread = c * np.sqrt((1 - fraction) * kappa_b)
    print(f"  kappa/kappa_b = {fraction}: {pair[0] * HARTREE:.4f}, "
          f"{pair[1] * HARTREE:.4f} eV")
    print(f"    law: {(e_b - spread) * HARTREE:.4f}, "
          f"{(e_b + spread) * HARTREE:.4f} eV")
print(f"  kappa/kappa_b = 1.1: {after[0].real * HARTREE:.4f} "
      f"+- {abs(after[0].imag) * HARTREE:.4f} i eV")
print(f"    law, imaginary part: {c * np.sqrt(0.1 * kappa_b) * HARTREE:.4f} eV")
print(f"weak-potential kappa_b = {V1 / g / BOHR:.5f} 1/angstrom")
print(f"weak-potential C = {np.sqrt(2 * g * V1) * C_UNIT:.4f} eV angstrom^(1/2)")
for label, pair in zip(("full", "half"), deviations):
    print(f"  {label} potential, errors of kappa_b and C: "
          f"{100 * pair[0]:.3f} %, {100 * pair[1]:.3f} %")
print(f"closed gap (V1 = 0): E = {double[0] * HARTREE:.4f} eV, "
      f"mu = {closed_mu.real:.6f}")
print(f"  |mu'| = {abs(closed_slope) / HARTREE:.1e} 1/eV, exchange: {closed_swap}")
print("tests ok")
```

Printed output:

```
period a = 4.000 angstrom
V1 = 1.000 eV, V2 = 0.500 eV
pi/a = 0.78540 1/angstrom
largest |mu(E) - cos(ka)| = 1.2e-09
largest relative error of sum over zeros = 5.3e-10
zeros of mu, bands 1-3 (eV): 0.3003, 5.4176, 14.7523
zeros of mu' on the real interval = 2
disk centre 6.016 eV, radius 8.737 eV
zeros of mu' in that complex disk = 2.0000
gap 1: edges 1.2812 and 3.2777 eV
  width = 1.9966 eV
  midpoint = 2.2794 eV
  E_b = 2.1753 eV = 0.079939 hartree
  mu(E_b) = -1.22952
  mu''(E_b) = 0.47742 1/eV^2
  kappa_b = 0.16630 1/angstrom = 0.088001 1/bohr
  decay length 1/kappa_b = 6.013 angstrom
  amplitude factor per cell = 0.5142
  C = 3.4622 eV angstrom^(1/2)
  law error at 0.01, 0.001 kappa_b = 5.0e-03, 5.0e-04
  exchange, 1 turn round k_b: True; 2 turns: False
  exchange, round edge: False; round both: False
gap 2: edges 8.9654 and 9.9678 eV
  width = 1.0023 eV
  midpoint = 9.4666 eV
  E_b = 9.4595 eV = 0.347631 hartree
  mu(E_b) = 1.01433
  mu''(E_b) = -0.11438 1/eV^2
  kappa_b = 0.04227 1/angstrom = 0.022370 1/bohr
  decay length 1/kappa_b = 23.656 angstrom
  amplitude factor per cell = 0.8444
  C = 3.4472 eV angstrom^(1/2)
  law error at 0.01, 0.001 kappa_b = 5.0e-03, 5.0e-04
  exchange, 1 turn round k_b: True; 2 turns: False
  exchange, round edge: False; round both: False
gap 1, k = pi/a + i kappa: energies and square-root law
  kappa/kappa_b = 0.5: 1.3888, 3.1180 eV
    law: 1.1769, 3.1736 eV
  kappa/kappa_b = 0.9: 1.7599, 2.6302 eV
    law: 1.7288, 2.6217 eV
  kappa/kappa_b = 0.99: 2.0365, 2.3182 eV
    law: 2.0341, 2.3164 eV
  kappa/kappa_b = 1.1: 2.1534 +- 0.4575 i eV
    law, imaginary part: 0.4465 eV
weak-potential kappa_b = 0.16709 1/angstrom
weak-potential C = 3.4597 eV angstrom^(1/2)
  full potential, errors of kappa_b and C: 0.478 %, -0.073 %
  half potential, errors of kappa_b and C: 0.121 %, -0.018 %
closed gap (V1 = 0): E = 2.3325 eV, mu = -1.000000
  |mu'| = 1.4e-11 1/eV, exchange: False
tests ok
```
